# Wang's mask-function projectors and their error from the mask's spectral tail: a program that tests the result

```python
# Mask-function real-space projectors (Hartree atomic units).
# beta = N r (1-r^2/rc^2)^3 Y10; mask m(x), x=r/R0; g=beta/m; g_low = g filtered to q<qf;
# chi = m g_low.  E(q) = h^3 sum chi e^{-iq.r} - beta~(q); |E|^2 = int_{q<Gc}|E(q)|^2 d3q/(2pi)^3.
# With qf = pi/h, gap D = qf-Gc, c = D R0, the claims under test are:
#  any mask: |E| <= eps(|g_low|+|g|), eps = sup|m - bandlimited part| <= L1 spectral tail;
#  prolate mask m=y/x: E = -h^3 sum_{r>R0} m_ext g_low e^{-iq.r}, |E| <= m(1)|g_low|_outside
#  <= m(1)/m(rc/R0); large-c forms of m(x), m(1) and of the L2 tail fraction 1-lambda.
import numpy as np
from numpy.polynomial import legendre as leg
from scipy.special import spherical_jn as jn, erfc
from scipy.interpolate import CubicSpline
from scipy.constants import physical_constants as pc
pi = np.pi
meV = 1e3*pc['Hartree energy in eV'][0]
rc, Gc, h, R0, strength = 2.0, 5.0, pi/10, 3.0, 1.0
qf = pi/h; gap = qf-Gc; c0 = gap*R0
tau = h*np.array([0.31, 0.17, 0.43]); Y0 = np.sqrt(3/(4*pi))

def gl(a, b, n):
    x, w = leg.leggauss(n); return a+(b-a)*(x+1)/2, w*(b-a)/2
def hankel(l, q, r, w, f):
    return 4*pi*jn(l, np.multiply.outer(q, r)) @ (w*r*r*f)
rb, wb = gl(0, rc, 120)
Nb = 1/np.sqrt(np.sum(wb*rb**4*(1-rb**2/rc**2)**6))
beta = lambda r: Nb*r*np.clip(1-r**2/rc**2, 0, None)**3
def beta_ft(qv):
    q = np.maximum(np.linalg.norm(qv, axis=-1), 1e-12)
    return -1j*Y0*qv[..., 2]/q*hankel(1, q, rb, wb, beta(rb))
def prolate(c, n=70):
    k = np.arange(n+2); off = (k[:-1]+1)/np.sqrt((2*k[:-1]+1)*(2*k[:-1]+3))
    X = np.diag(off, 1)+np.diag(off, -1)
    A = (np.diag(k*(k+1.0))+c*c*X@X)[1:n:2, 1:n:2]
    ev, V = np.linalg.eigh(A); a = np.zeros(n); a[1::2] = V[:, 0]*np.sqrt(k[1:n:2]+0.5)
    a /= leg.legval(0.0, leg.legder(a))
    return (lambda x: leg.legval(np.maximum(x, 1e-6), a)/np.maximum(x, 1e-6)), ev[0]
xt, wt = gl(0, 1, 150)
def extension(m, c):
    return lambda x: jn(0, c*np.multiply.outer(x, xt)) @ (wt*xt**2*m(xt))/np.sum(wt*xt**2*m(xt))
def nystrom(c):
    x, w = gl(0, 1, 60); s = np.sqrt(w)
    K = c/pi*(np.sinc(c*(x[:, None]-x)/pi)-np.sinc(c*(x[:, None]+x)/pi))
    ev, V = np.linalg.eigh(s[:, None]*K*s); return ev[-1], x, V[:, -1]/s
def tail_fraction(m, c):
    k, w = gl(0, c, 80); M = hankel(0, k, xt, wt, m(xt))
    return 1-np.sum(w*k*k*M*M)/(8*pi**3)/np.sum(wt*xt**2*m(xt)**2)
def filtered(m, R, qcut):
    g = beta(rb)/m(rb/R); q, w = gl(0, qcut, 200); G = hankel(1, q, rb, wb, g)
    low = lambda r: jn(1, np.multiply.outer(r, q)) @ (w*q*q*G)/(2*pi**2)
    return low, np.sqrt(np.sum(w*q*q*G*G)/(8*pi**3)), np.sqrt(np.sum(wb*rb**2*g*g))
def on_grid(f, ax, Rmin, Rmax):
    X, Y, Z = np.meshgrid(*ax, indexing='ij'); r = np.sqrt(X*X+Y*Y+Z*Z)
    s = (r >= Rmin) & (r < Rmax); out = np.zeros(r.shape); out[s] = f(r[s])*Y0*Z[s]/r[s]
    return out
def axes(R):
    n = int(np.ceil(R/h))+1; return [h*np.arange(-n, n+1)-t for t in tau]
def grid_ft(F, ax, qv):
    e = [np.exp(-1j*qv[i]*ax[i]) for i in range(3)]
    return h**3*(((F @ e[2]) @ e[1]) @ e[0])
def error_norm(f, R):
    ax = axes(R); F = on_grid(f, ax, 0, R); u, wu = gl(-1, 1, 28); ph = 2*pi*np.arange(56)/56
    tot = 0.0
    for q, w in zip(*gl(0, Gc, 24)):
        A = np.moveaxis(F @ np.exp(-1j*q*np.outer(ax[2], u)), 2, 0)
        qs = q*np.sqrt(1-u*u)
        ex = np.exp(-1j*np.outer(qs, np.cos(ph))[..., None]*ax[0])
        ey = np.exp(-1j*np.outer(qs, np.sin(ph))[..., None]*ax[1])
        S = h**3*((ex @ A)*ey).sum(-1)
        B = -1j*Y0*u*hankel(1, np.array([q]), rb, wb, beta(rb))
        tot += w*q*q*(2*pi/56)*np.sum(wu[:, None]*abs(S-B[:, None])**2)
    return np.sqrt(tot/(8*pi**3))

print(f"rc={rc} bohr, R0={R0} bohr, Gc={Gc} 1/bohr, Ecut={Gc**2/2} Ha = {Gc**2/2*meV/1e3:.1f} eV")
print(f"h={h:.5f} bohr, 2pi/h={2*qf:.3f}, qf={qf:.3f}, gap={gap:.3f} 1/bohr, c={c0:.3f}")
print(f"tau/h={tau/h}, projector norm constant N={Nb:.6f} bohr^-5/2")
# prolate mask: differential equation against integral equation and against the definition
rel = []
for c in (6.0, 12.0):
    m, _ = prolate(c); lam, x, v = nystrom(c); I = np.sum(wt*xt**2*m(xt))
    y = x*m(x); assert np.max(abs(v*(y@v)/(v@v)-y)) < 1e-9
    assert abs(tail_fraction(m, c)/(1-lam)-1) < 1e-5 and abs(2*c**3*I*I/pi-lam) < 1e-11
    asym = 32*np.sqrt(pi)*c**1.5*np.exp(-2*c); rel.append(abs((1-lam)/asym-1)); assert rel[-1] < 3/c
    print(f"c={c}: tail fraction 1-lambda={1-lam:.4e}, asymptotic={asym:.4e}")
assert rel[1] < 0.7*rel[0]
m, _ = prolate(6.0); fd = (nystrom(6.001)[0]-nystrom(5.999)[0])/0.002
hf = nystrom(6.0)[0]*m(1.0)**2/(6*np.sum(wt*xt**2*m(xt)**2)); assert abs(fd/hf-1) < 1e-5
print(f"c=6: dlambda/dc finite difference={fd:.6e}, formula={hf:.6e}")
wkb = lambda c, s: np.exp(-c*(1-s))*(2/(1+s))**1.5/np.sqrt(s)
edge = lambda c: 4*np.sqrt(pi*c)*np.exp(-c)
rel = []
for c in (10.0, 20.0):
    m, _ = prolate(c); a, b = m(1.0)/edge(c), m(2/3)/wkb(c, np.sqrt(5)/3)
    rel.append((abs(a-1), abs(b-1))); assert rel[-1][0] < 2/c and rel[-1][1] < 1/c
    print(f"c={c}: m(1)/asymptotic={a:.4f}, m(2/3)/WKB={b:.4f}")
assert rel[1][0] < 0.7*rel[0][0] and rel[1][1] < 0.7*rel[0][1]

mp_, Lam = prolate(c0); mext = extension(mp_, c0); xs = np.linspace(0.01, 1, 200); m1 = mp_(1.0)
assert np.max(abs(mext(xs)-mp_(xs))) < 1e-11 and np.all(np.diff(mp_(xs)) < 0) and m1 > 0
Rbig = 17.0; rr = np.linspace(R0, Rbig, 2801); me = mext(rr/R0)
assert 2 < Lam < c0**2 and np.max(abs(me*rr/R0)) <= m1*(1+1e-6)
print(f"c={c0:.0f}: Lambda={Lam:.4f}, m(1)={m1:.4e} (asym {edge(c0):.4e}), m(rc/R0)={mp_(rc/R0):.4e}")

# polynomial mask: convolution formula, Poisson sum, general bound
poly = lambda x: (1-x*x)**4
Mpoly = lambda k: pi**1.5*24*(2/k)**5.5*np.sqrt(2*k/pi)*jn(5, k)
kk = np.array([3.0, 17.0, 40.0]); assert np.allclose(Mpoly(kk), hankel(0, kk, xt, wt, poly(xt)), atol=1e-12)
tp, tq = tail_fraction(mp_, c0), tail_fraction(poly, c0); assert 0 < tp < tq
print(f"tail fraction at c={c0:.0f}: prolate={tp:.3e}, (1-x^2)^4={tq:.3e}")
lowp, nlp, ngp = filtered(poly, R0, qf); chip = lambda r: poly(r/R0)*lowp(r)
r4, w4 = gl(0, R0, 400); chi4 = chip(r4); q1 = np.array([4.0])
lhs = (hankel(1, q1, r4, w4, chi4)-hankel(1, q1, rb, wb, beta(rb)))[0]
qp, wp = gl(qf, 50, 300); u, wu = gl(-1, 1, 60)
dist = np.sqrt(16+qp[:, None]**2-8*qp[:, None]*u)
rhs = -np.sum(wp*qp**2*hankel(1, qp, rb, wb, beta(rb)/poly(rb/R0))*(R0**3*Mpoly(R0*dist) @ (wu*u)))/(4*pi**2)
assert abs(lhs/rhs-1) < 1e-5
print(f"poly pass-band error at q=4 1/bohr: direct={lhs:.6e}, tail convolution={rhs:.6e} bohr^3/2")
n = np.arange(-5, 6); K = 2*qf*np.stack(np.meshgrid(n, n, n, indexing='ij'), -1).reshape(-1, 3)
zero = np.all(K == 0, axis=1); ax = axes(R0); Fp = on_grid(chip, ax, 0, R0); Ed, Eb, Ea = [], [], []
for qv in np.array([[1.0, 0.5, 4.0], [-3.0, 2.0, 2.5], [0.3, -1.0, -2.0]]):
    p = qv+K; pn = np.linalg.norm(p, axis=1)
    t = -1j*Y0*p[:, 2]/pn*hankel(1, pn, r4, w4, chi4)*np.exp(-1j*K@tau)
    Ed.append(grid_ft(Fp, ax, qv)-beta_ft(qv)); Eb.append(t[zero][0]-beta_ft(qv)); Ea.append(t[~zero].sum())
nrm = np.linalg.norm; dif = nrm(np.array(Ed)-np.array(Eb)-np.array(Ea))
assert dif < 0.02*nrm(Ea) and dif < 0.02*nrm(Ed)   # alias sum cut at |n|<=5
print(f"Poisson, 3 q: grid={nrm(Ed):.3e}, pass={nrm(Eb):.3e}, alias={nrm(Ea):.3e}, residual={dif:.1e} bohr^3/2")
xg = np.linspace(0, 6, 3001); k, w = gl(0, c0, 150)
eps = np.max(abs(np.where(xg < 1, poly(xg), 0)-jn(0, np.outer(xg, k)) @ (w*k*k*Mpoly(k))/(2*pi**2)))
k = np.linspace(c0, 400, 40001); L1 = np.sum(k*k*abs(Mpoly(k)))*(k[1]-k[0])/(2*pi**2)
Epoly = error_norm(chip, R0); assert eps <= L1 and Epoly <= eps*(nlp+ngp)
print(f"poly: eps={eps:.3e}, L1 tail={L1:.3e}, |g_low|={nlp:.4f}, |g|={ngp:.4f}, bound={eps*(nlp+ngp):.3e}")

# prolate mask: exterior identity and grid Parseval, far sum closed with a smooth taper
low, nl, ng = filtered(mp_, R0, qf); chi = lambda r: mp_(r/R0)*low(r)
taper = lambda r: 0.5*erfc((r-10)/2); axb = axes(Rbig); lr = low(rr)
qv = np.array([0.5, -0.4, 1.0]); Fc = on_grid(chi, ax, 0, R0); Ein = grid_ft(Fc, ax, qv)-beta_ft(qv)
Eout = -grid_ft(on_grid(CubicSpline(rr, me*lr*taper(rr)), axb, R0, Rbig), axb, qv)
assert abs(Ein-Eout) < 1e-3*abs(Ein)
print(f"E at q={qv} 1/bohr: inside={Ein:.4e}, exterior={Eout:.4e} bohr^3/2")
out2 = nl**2-h**3*np.sum(on_grid(low, ax, 0, R0)**2)
gsum = h**3*(np.sum(on_grid(lambda r: low(r)*np.sqrt(taper(r)), ax, 0, R0)**2)
             + np.sum(on_grid(CubicSpline(rr, lr*np.sqrt(taper(rr))), axb, R0, Rbig)**2))
r5, w5 = gl(0, Rbig, 400); gint = np.sum(w5*r5**2*low(r5)**2*taper(r5))
assert out2 > 0 and abs(gsum-gint) < 0.02*out2   # taper widens the band slightly
print(f"prolate: |g|={ng:.5f}, |g_low|={nl:.5f}, outside={np.sqrt(out2):.4e}, sum-integral={gsum-gint:.1e}")

errs = []
for R in (2.25, 2.5, 3.0, 3.5):
    c = gap*R; m, _ = prolate(c); lo, a, b = filtered(m, R, qf); F = on_grid(lo, axes(R), 0, R)
    e = error_norm(lambda r: m(r/R)*lo(r), R); o = np.sqrt(a*a-h**3*np.sum(F**2)); s = np.sqrt(1-(rc/R)**2)
    crude = m(1.0)/m(rc/R); asym = edge(c)/wkb(c, s); errs.append(e)
    assert e <= m(1.0)*o and o <= a <= b <= 1/m(rc/R) and abs(crude/asym-1) < 2/c
    print(f"R0={R} bohr c={c:.2f} points={np.count_nonzero(F)} |E|={e:.3e} sharp={m(1.0)*o:.3e}")
    print(f"   m(1)={m(1.0):.3e} crude bound={crude:.3e} asymptotic={asym:.3e} c*s={c*s:.3f}")
assert np.all(np.diff(errs) < 0); Epro = errs[2]
Eraw = error_norm(beta, rc); Enom = error_norm(filtered(np.ones_like, R0, qf)[0], R0)
assert Epro < Eraw/30 and Epro < Enom/30 and Epro < Epoly
print(f"|E|: raw={Eraw:.3e}, filter without mask={Enom:.3e}, poly={Epoly:.3e}, prolate={Epro:.3e}")
for qc in (7.5, 12.5):
    lo = filtered(mp_, R0, qc)[0]; e = error_norm(lambda r: mp_(r/R0)*lo(r), R0); assert e > 10*Epro
    print(f"prolate c={c0:.0f}, filter at {qc} 1/bohr: |E|={e:.3e}")

# periodic cell with FFT
N = 24; vol = (N*h)**3; pos = h*np.arange(N); atom = h*N/2+tau; axc = [pos-t for t in atom]
Fc, Fr = on_grid(chi, axc, 0, R0), on_grid(beta, axc, 0, rc)
G1 = 2*pi*np.fft.fftfreq(N, h); Gv = np.stack(np.meshgrid(G1, G1, G1, indexing='ij'), -1)
Rv = np.stack(np.meshgrid(pos, pos, pos, indexing='ij'), -1); worst = {}
for idx in np.ndindex(3, 3, 3):
    kv = (np.array(idx)-1)/3*2*pi/(N*h); p = Gv+kv; s = nrm(p, axis=-1) <= Gc
    ref = beta_ft(p[s])*np.exp(-1j*p[s]@atom)
    worst[idx] = np.sum(abs(h**3*np.fft.fftn(Fc*np.exp(-1j*Rv@kv))[s]-ref)**2)/vol
avg = np.mean(list(worst.values())); assert abs(avg/Epro**2-1) < 0.08   # 27 k-points, sharp sphere
eG = np.sqrt(worst[(1, 1, 1)])
print(f"cell L={N*h:.4f} bohr: error for the worst orbital at k=0 {eG:.3e}, rms over 27 k {np.sqrt(avg):.3e}")
s = nrm(Gv, axis=-1) <= Gc; ref = beta_ft(Gv[s])*np.exp(-1j*Gv[s]@atom)
cf = np.zeros((N, N, N), complex); cf[s] = ref/nrm(ref); psi = np.fft.ifftn(cf)*N**3/np.sqrt(vol)
a0 = nrm(ref)/np.sqrt(vol); am, ar = h**3*np.sum(Fc*psi), h**3*np.sum(Fr*psi)
dm, dr = strength*(abs(am)**2-a0**2), strength*(abs(ar)**2-a0**2); eb = strength*(2*a0*eG+eG**2)
assert abs(am-a0) <= eG and abs(dm) <= eb
print(f"plane waves={s.sum()}, exact overlap={a0:.8f}, D={strength} Ha, energy={strength*a0**2:.8f} Ha")
print(f"overlap error: masked={abs(am-a0):.3e}, raw={abs(ar-a0):.3e}")
print(f"energy error masked={dm:.3e} Ha = {dm*meV:.3e} meV, bound={eb:.3e} Ha")
print(f"energy error raw={dr:.3e} Ha = {dr*meV:.3e} meV")
print("finished without a failed check")
```

Running it gives:

```
rc=2.0 bohr, R0=3.0 bohr, Gc=5.0 1/bohr, Ecut=12.5 Ha = 340.1 eV
h=0.31416 bohr, 2pi/h=20.000, qf=10.000, gap=5.000 1/bohr, c=15.000
tau/h=[0.31 0.17 0.43], projector norm constant N=2.791015 bohr^-5/2
c=6.0: tail fraction 1-lambda=3.9384e-03, asymptotic=5.1217e-03
c=12.0: tail fraction 1-lambda=7.9750e-08, asymptotic=8.9008e-08
c=6: dlambda/dc finite difference=6.625101e-03, formula=6.625099e-03
c=10.0: m(1)/asymptotic=0.9445, m(2/3)/WKB=1.0125
c=20.0: m(1)/asymptotic=0.9738, m(2/3)/WKB=1.0054
c=15: Lambda=43.1786, m(1)=8.1010e-06 (asym 8.3997e-06), m(rc/R0)=3.1401e-02
tail fraction at c=15: prolate=2.830e-10, (1-x^2)^4=8.409e-06
poly pass-band error at q=4 1/bohr: direct=-7.223500e-06, tail convolution=-7.223502e-06 bohr^3/2
Poisson, 3 q: grid=1.921e-06, pass=2.295e-06, alias=1.115e-06, residual=1.3e-12 bohr^3/2
poly: eps=6.067e-04, L1 tail=1.531e-02, |g_low|=1.8194, |g|=1.8197, bound=2.208e-03
E at q=[ 0.5 -0.4  1. ] 1/bohr: inside=-2.4028e-09-1.2054e-08j, exterior=-2.4028e-09-1.2054e-08j bohr^3/2
prolate: |g|=2.91762, |g_low|=2.91630, outside=3.4658e-02, sum-integral=-7.0e-08
R0=2.25 bohr c=11.25 points=1537 |E|=5.433e-06 sharp=3.798e-05
   m(1)=2.943e-04 crude bound=5.326e-02 asymptotic=5.788e-02 c*s=5.154
R0=2.5 bohr c=12.50 points=2113 |E|=7.624e-07 sharp=6.607e-06
   m(1)=8.937e-05 crude bound=7.225e-03 asymptotic=7.684e-03 c*s=7.500
R0=3.0 bohr c=15.00 points=3639 |E|=1.744e-08 sharp=2.808e-07
   m(1)=8.101e-06 crude bound=2.580e-04 asymptotic=2.695e-04 c*s=11.180
R0=3.5 bohr c=17.50 points=5795 |E|=9.756e-10 sharp=1.434e-08
   m(1)=7.223e-07 crude bound=1.306e-05 asymptotic=1.352e-05 c*s=14.361
|E|: raw=2.238e-04, filter without mask=1.644e-04, poly=3.951e-06, prolate=1.744e-08
prolate c=15, filter at 7.5 1/bohr: |E|=9.561e-04
prolate c=15, filter at 12.5 1/bohr: |E|=2.372e-05
cell L=7.5398 bohr: error for the worst orbital at k=0 1.764e-08, rms over 27 k 1.744e-08
plane waves=925, exact overlap=0.99822372, D=1.0 Ha, energy=0.99645060 Ha
overlap error: masked=2.077e-10, raw=1.170e-06
energy error masked=-4.147e-10 Ha = -1.128e-05 meV, bound=3.522e-08 Ha
energy error raw=-2.336e-06 Ha = -6.357e-02 meV
finished without a failed check
```
